\section*{Partial-Hessian vibrations as an infinite-mass limit, with interlacing bounds, part 1}

(Sections cited here and not found follow in the second part.)

\section{Frozen atoms and infinite mass}

An atom of mass $m$ is bound by a spring of force constant $k$ to a single substrate atom of mass $M$, and both can move only along the line that joins them. Nothing else holds the pair. Let $x_1$ and $x_2$ be their displacements from equilibrium, so that the energy is $\tfrac12k(x_1-x_2)^2$. Multiply the substrate mass by a number $\mu>0$ and look for motions in which both displacements vary as $\cos\omega t$. With $\lambda=\omega^2$, the accelerations are $-\lambda x_1$ and $-\lambda x_2$, and Newton's equations become
\begin{align}
k(x_1-x_2)&=\lambda m x_1, \\
k(x_2-x_1)&=\lambda\mu M x_2 .
\end{align}
The sum of the two equations is $\lambda(mx_1+\mu Mx_2)=0$. Either $\lambda=0$, and then $x_1=x_2$, which is a translation of the pair; or $x_2=-mx_1/(\mu M)$, and the first equation gives
\begin{equation}
\lambda=\frac{k}{m}\left(1+\frac{m}{\mu M}\right)=\frac{k}{m}+\frac{1}{\mu}\frac{k}{M}.
\label{eq:pair}
\end{equation}
If the substrate atom is instead held fixed, $x_2=0$ and the first equation alone gives $\lambda=k/m$. This is the limit of \eqref{eq:pair} for $\mu\to\infty$. The pair already shows three features of the general case. The frequency with the frozen atom is approached from above, with a difference in $\lambda$ proportional to $1/\mu$. The recoil $x_2$ of the heavy atom dies out as $1/\mu$. And the second mode, the translation, does not turn into anything that the calculation with a fixed atom contains: it is missing there.

Now take $N$ coordinates, collected in a vector $x$ of displacements from a stationary point of the energy $E$. In the harmonic approximation the energy is a constant plus $\tfrac12x^{T}Hx$, where $H$ is the symmetric matrix of second derivatives, the Hessian. Divide the coordinates into $n$ active ones, labelled $A$, and $f=N-n$ frozen ones, labelled $F$. The masses form a positive diagonal matrix with blocks $M_A$ and $M_F$, and the frozen masses are multiplied by $\mu$:
\begin{equation}
H=\begin{pmatrix}H_{AA}&H_{AF}\\H_{FA}&H_{FF}\end{pmatrix},\qquad
M(\mu)=\begin{pmatrix}M_A&0\\0&\mu M_F\end{pmatrix}.
\end{equation}
The normal modes obey $Hx=\lambda M(\mu)x$. With $y=M(\mu)^{1/2}x$, multiplication from the left by $M(\mu)^{-1/2}$ turns this into the ordinary symmetric problem $D(\mu)y=\lambda y$ with
\begin{equation}
D(\mu)=\begin{pmatrix}D_{AA}&\mu^{-1/2}D_{AF}\\ \mu^{-1/2}D_{FA}&\mu^{-1}D_{FF}\end{pmatrix},\qquad
D_{PQ}=M_P^{-1/2}H_{PQ}M_Q^{-1/2},
\label{eq:D}
\end{equation}
where $P$ and $Q$ stand for $A$ or $F$. Each frozen index brings one factor $\mu^{-1/2}$. The eigenvalues of $D(\mu)$ in ascending order are $\lambda_1(\mu)\le\dots\le\lambda_N(\mu)$, and $\lambda_j$ without an argument means $\mu=1$, the true masses. A partial-Hessian vibrational analysis computes $H_{AA}$ alone and diagonalizes $D_{AA}$. Its eigenvalues are $\nu_1\le\dots\le\nu_n$, with orthonormal eigenvectors $u_k$.

As $\mu\to\infty$ the matrix \eqref{eq:D} tends to $D_{AA}$ in the active block and zero elsewhere. To turn this into a statement about eigenvalues, with an error bound, one needs the variational description of every eigenvalue of a symmetric $N\times N$ matrix $X$. Let its ascending eigenvalues be $\xi_k$, with orthonormal eigenvectors $v_k$. Then
\begin{equation}
\xi_k=\min_{\dim W=k}\ \max_{y\in W,\,|y|=1}y^{T}Xy
=\max_{\dim W=N-k+1}\ \min_{y\in W,\,|y|=1}y^{T}Xy ,
\label{eq:cf}
\end{equation}
where $W$ runs over subspaces. For the first form, note that a $k$-dimensional $W$ and the span of $v_k,\dots,v_N$ have dimensions that add up to $N+1$, so they share a unit vector $y$. For that vector $y^{T}Xy\ge\xi_k$, so the maximum over $W$ is at least $\xi_k$. The choice of $W$ as the span of $v_1,\dots,v_k$ attains this value. The second form is the first one applied to $-X$, whose eigenvalue number $N-k+1$ is $-\xi_k$.

A comparison rule follows at once. Let $Z$ be another symmetric matrix with ascending eigenvalues $\zeta_k$. If $b_-\le y^{T}(X-Z)y\le b_+$ for all unit vectors $y$, then
\begin{equation}
\zeta_k+b_-\le\xi_k\le\zeta_k+b_+ ,
\label{eq:weyl}
\end{equation}
because in the first form of \eqref{eq:cf} every maximum for $X$ differs from the one for $Z$ by an amount between $b_-$ and $b_+$, and the minimum over $W$ preserves this. This is Weyl's inequality.

Take $X=D(\mu)$, and let $Z$ be its limit. Write a unit vector as $y=(a,b)$ with an active part $a$ and a frozen part $b$. Then
\begin{align}
|y^{T}(X-Z)y|&=\left|2\mu^{-1/2}a^{T}D_{AF}b+\mu^{-1}b^{T}D_{FF}b\right| \notag\\
&\le\mu^{-1/2}\|D_{AF}\|+\mu^{-1}\|D_{FF}\| ,
\label{eq:limit}
\end{align}
where $\|\cdot\|$ is the largest singular value, and $2|a||b|\le|a|^2+|b|^2=1$ and $|b|\le1$ were used. By \eqref{eq:weyl}, each ordered eigenvalue of the full problem differs by no more than this from the corresponding member of the ordered list formed by $\nu_1,\dots,\nu_n$ and $f$ zeros. Hence $n$ eigenvalues tend to those of the partial Hessian, and the other $f$ tend to zero. This is the precise sense in which freezing atoms equals giving them infinite mass. The spectra are not the same, since one has $N$ members and the other $n$; the equality concerns the modes that keep a finite frequency.

The sign of $H$ played no part, so the limit holds at a saddle point as well. The rate $\mu^{-1/2}$ in \eqref{eq:limit} can occur. For unit masses and the energy $x_1x_2$, with $x_2$ frozen, $D(\mu)$ has zeros on the diagonal and $\mu^{-1/2}$ off it, so its eigenvalues are $\pm\mu^{-1/2}$, while $\nu_1=0$. For a partial eigenvalue away from zero the approach is faster, as the pair suggested. To see this, write out the two rows of $D(\mu)y=\lambda y$:
\begin{align}
D_{AA}a+\mu^{-1/2}D_{AF}b&=\lambda a, \label{eq:rowA}\\
\mu^{-1/2}D_{FA}a+\mu^{-1}D_{FF}b&=\lambda b. \label{eq:rowF}
\end{align}
Let $\lambda$ tend to a nonzero $\nu_k$ that differs from all other $\nu$. For large $\mu$ the matrix $\lambda-\mu^{-1}D_{FF}$ is invertible, and \eqref{eq:rowF} gives $b=\mu^{-1/2}(\lambda-\mu^{-1}D_{FF})^{-1}D_{FA}a$. The inverse is $1/\lambda+O(\mu^{-1})$, so \eqref{eq:rowA} becomes
\begin{equation}
\left[D_{AA}+\frac{1}{\mu\lambda}D_{AF}D_{FA}+O(\mu^{-2})\right]a=\lambda a .
\label{eq:eff}
\end{equation}
Split $a$ into a part along $u_k$ and a part $w$ orthogonal to it. The projection of \eqref{eq:eff} orthogonal to $u_k$ reads $(D_{AA}-\lambda)w=O(\mu^{-1})|a|$. On that subspace the inverse of $D_{AA}-\lambda$ stays bounded, because the other $\nu$ keep a distance from $\lambda$. So $w=O(\mu^{-1})|a|$, the part along $u_k$ cannot vanish, and $a$ may be scaled to $a=u_k+O(\mu^{-1})$ with $u_k^{T}a=1$. Multiplication of \eqref{eq:eff} by $u_k^{T}$ then gives
\begin{equation}
\lambda=\nu_k+\frac{|D_{FA}u_k|^2}{\mu\,\nu_k}+O(\mu^{-2}),
\label{eq:slope}
\end{equation}
since $u_k^{T}D_{AF}D_{FA}u_k=|D_{FA}u_k|^2$, and replacing $\lambda$ by $\nu_k$ in the denominator changes the result by $O(\mu^{-2})$. For the pair, $D_{FA}^2=k^2/(mM)$ and $\nu_1=k/m$, so the correction is $k/(\mu M)$, in agreement with \eqref{eq:pair}. If $D_{FA}u_k\ne0$, a positive $\nu_k$ is approached from above as $\mu$ grows, and a negative one from below. If $D_{FA}u_k=0$, the vector $(u_k,0)$ is an eigenvector of $D(\mu)$ with eigenvalue $\nu_k$ for every $\mu$.

The frozen atoms do come to rest in these modes. In Cartesian displacements the lower row of $Hx=\lambda M(\mu)x$ is $H_{FA}x_A+H_{FF}x_F=\lambda\mu M_Fx_F$, so
\begin{equation}
x_F=(\lambda\mu M_F-H_{FF})^{-1}H_{FA}x_A\simeq\frac{1}{\mu\lambda}M_F^{-1}H_{FA}x_A .
\label{eq:recoil}
\end{equation}
The second form holds at large $\mu$. The kinetic energy of the frozen atoms is proportional to $\mu x_F^{T}M_Fx_F$, and it falls as $\mu\cdot\mu^{-2}=\mu^{-1}$.

The $f$ soft modes need a separate look. Assume that $H_{AA}$ is invertible, so that no $\nu_k$ is zero and exactly $f$ eigenvalues tend to zero. For these, \eqref{eq:rowA} gives $a=-\mu^{-1/2}(D_{AA}-\lambda)^{-1}D_{AF}b$. Insertion into \eqref{eq:rowF} and multiplication by $\mu$ lead to
\begin{equation}
\left[D_{FF}-D_{FA}(D_{AA}-\lambda)^{-1}D_{AF}\right]b=\mu\lambda\, b .
\label{eq:soft}
\end{equation}
As $\lambda\to0$ the bracket tends to $D_S=M_F^{-1/2}SM_F^{-1/2}$ with
\begin{equation}
S=H_{FF}-H_{FA}H_{AA}^{-1}H_{AF}.
\end{equation}
Since $a$ is of order $\mu^{-1/2}$, the frozen parts $b_j$ of the $f$ orthonormal soft eigenvectors become orthonormal among themselves. With these as the columns of a matrix $B$, \eqref{eq:soft} says that $B^{T}D_SB$ differs from the diagonal matrix of the numbers $\mu\lambda_j$ by terms that vanish. The $\mu\lambda_j$ therefore tend to the eigenvalues of $D_S$, each with its multiplicity, and soft frequencies with a nonzero limit of $\mu\lambda_j$ fall as $\mu^{-1/2}$. When $H_{AA}$ is positive definite, $\tfrac12x_F^{T}Sx_F$ is the energy minimized over $x_A$ at fixed $x_F$: the condition $H_{AA}x_A+H_{AF}x_F=0$ gives $x_A=-H_{AA}^{-1}H_{AF}x_F$, and inserting it leaves $S$. In the limit of large $\mu$ the active atoms thus follow the slow heavy ones without lag.

Translational invariance acts on this picture in two ways. Let $t$ displace all atoms equally along one direction. Since $E(x+ct)=E(x)$ for every $x$ and every number $c$, the gradient is also unchanged by the shift, and its derivative with respect to $c$ is
\begin{equation}
Ht=0 .
\label{eq:asr}
\end{equation}
This is the acoustic sum rule: the force constants in each row add to zero. It contains no masses, so $t$ is a mode with $\lambda=0$ for every $\mu$. The active rows of \eqref{eq:asr} read
\begin{equation}
H_{AA}t_A=-H_{AF}t_F .
\label{eq:broken}
\end{equation}
The right side is the restoring force constant that the frozen atoms exert when the active atoms move together. If it is nonzero, a translation of the active atoms is no zero mode of the partial Hessian. It would therefore be wrong to impose the sum rule on $H_{AA}$ by making its rows add to zero: that would remove the bond to the substrate. The invariance has not been lost in the limit; it has moved to the soft modes. From \eqref{eq:broken}, $-H_{AA}^{-1}H_{AF}t_F=t_A$, and so $St_F=H_{FF}t_F+H_{FA}t_A=0$ by the frozen rows of \eqref{eq:asr}.

A rotation in space can behave differently. At a stationary point the gradient is zero, and it is zero in every rotated copy of the structure. Differentiation with respect to the angle gives $Hr=0$, where $r$ is the displacement in an infinitesimal rotation. If all frozen atoms lie on the axis, $r_F=0$, and the active rows give $H_{AA}r_A=0$. The partial Hessian then keeps this rotation as a zero mode.

The soft modes also show what infinite mass does not mean. At temperature $T$ a mode of low frequency has the classical free energy $k_{B}T\ln(\hbar\omega/k_{B}T)$, with $k_B$ Boltzmann's constant. With $\omega\propto\mu^{-1/2}$ it contains $-\tfrac12k_BT\ln\mu$, which has no finite limit. The partial analysis leaves these terms out; it does not find that they vanish.

As the frozen masses grow, $n$ eigenvalues tend to those of the partial Hessian and the other $f$ tend to zero, so freezing atoms equals infinite mass only for the modes that keep a finite frequency. It remains to bound the error of the partial analysis at the true, finite masses and to test the bounds on an adsorbate at the end of a chain.
